Pauling's electrostatic valence rule and the ranking of hafnia polymorphs

**Problem**

Hafnium dioxide, HfO₂, is monoclinic (space group P2₁/c) at room conditions. The ferroelectric phase used in hafnia memory capacitors is orthorhombic (space group Pca2₁). One may hope that a simple bonding rule tells which of the two is more stable. This exercise tests that hope for Pauling's electrostatic valence rule.

The rule assigns formal charges, here +4 to Hf and −2 to O, in units of the elementary charge e. A cation of charge z with C nearest anions gives each of its bonds the strength z/C. The rule says that the strengths of the bonds reaching an anion should add up to roughly the size of its charge, here 2. This total is called the Pauling sum p of the anion.

Use the following structural data, from cells with rough typical lattice parameters and rounded atomic coordinates.

- In both phases every Hf has seven oxygen neighbours, and every O has either three or four Hf neighbours.
- In both phases the bonds are 2.05 to 2.23 Å long. The next Hf–O contact is at 3.56 Å in P2₁/c and at 3.22 Å in Pca2₁.
- In each phase all Hf atoms are equivalent by symmetry.

(a) Find the Pauling sums at the two kinds of oxygen.

(b) Find the proportion of the two kinds from the coordination numbers alone.

(c) Find the mean Pauling sum and its root-mean-square deviation from 2. Which of these depends on the structure?

(d) Decide whether a score made from the Pauling sums can rank the two phases. Does it help to look at the surroundings of each Hf?

(e) Apply the same score to cubic hafnia with the fluorite structure, where Hf has eight neighbours and O has four. Can the deviation from 2 be read as an energy?

(f) Let the bond strength depend on bond length, and describe what happens to the sums.

(g) Estimate the size of some energies that the rule leaves out.

**Solution**

**(a) The two sums**

With z = 4 and C = 7, each Hf–O bond has the strength

s = 4/7.

An oxygen with three Hf neighbours receives three such bonds, and one with four neighbours receives four:

p₃ = 3 × 4/7 = 12/7 ≈ 1.714,

p₄ = 4 × 4/7 = 16/7 ≈ 2.286.

Since 2 = 14/7, these are

p₃ = 2 − 2/7, p₄ = 2 + 2/7.

The rule pictures each cation as dividing its charge equally among its bonds. In this picture the three-coordinate oxygen receives too little positive charge to balance its own −2, and the four-coordinate oxygen receives too much by the same amount. Both errors are 1/7 of the ideal value, about 14 %. The rule is an approximate one, so an error of this size does not forbid the structure.

The count of neighbours needs a cutoff distance. Any cutoff between 2.24 and 3.21 Å gives the same neighbours in both phases. The rounding of the coordinates can narrow this window to about 2.33 to 3.13 Å, so the result does not hinge on a fine choice; 2.7 Å is used below. A cutoff between 3.22 and 3.56 Å would add neighbours in Pca2₁ and none in P2₁/c. The two phases would then look different, but only because contacts about 1 Å longer than the longest bond had been given the same weight as bonds.

**(b) How many oxygens of each kind**

Take a piece of crystal with N formula units. It holds N hafnium and 2N oxygen atoms. Let n₃ and n₄ be the numbers of three- and four-coordinate oxygens. Counting the oxygens gives

n₃ + n₄ = 2N.

Each bond joins one Hf to one O, so the number of bonds can be counted from either end. From the hafnium end it is 7N, and from the oxygen end it is 3n₃ + 4n₄. Hence

3n₃ + 4n₄ = 7N.

Subtract three times the first equation from the second:

(3n₃ + 4n₄) − (3n₃ + 3n₄) = 7N − 6N,

n₄ = N.

The first equation then gives n₃ = 2N − N = N. Each formula unit has one oxygen of each kind. The four-unit cells of both phases confirm this: each contains four three-coordinate and four four-coordinate oxygens.

The argument used no space group. It holds for every HfO₂ crystal in which all Hf are seven-coordinate and all O are three- or four-coordinate. Both conditions are needed. Seven-coordinate Hf would also be compatible, as far as counting goes, with equal numbers of two- and five-coordinate oxygens, because 2 + 5 = 7. The sums would then be 8/7 and 20/7.

**(c) Mean and deviation**

The mean sum over the oxygens is

⟨p⟩ = (12/7 + 16/7)/2 = (28/7)/2 = 2.

This value looks like a success of the rule, but it follows from charge balance in any HfO₂ structure. To see this, let hafnium atom i have Cᵢ bonds, each of strength 4/Cᵢ. Adding the Pauling sums of all oxygens counts every bond strength once. The same total can be collected hafnium by hafnium:

Σ(over O) p = Σ(over Hf) Cᵢ × (4/Cᵢ) = Σ(over Hf) 4 = 4N.

Division by the 2N oxygens gives ⟨p⟩ = 2, whatever the coordination numbers are. The mean therefore says nothing about stability.

The spread about the mean does depend on the structure. Here

⟨(p − 2)²⟩ = [(−2/7)² + (2/7)²]/2 = 4/49,

and the root-mean-square deviation is

δ = √(4/49) = 2/7 ≈ 0.286.

**(d) The attempt to rank the phases**

Suppose that each oxygen contributes a penalty f(p) to a score, where f is any function. The score per formula unit is

F = (1/N) Σ(over O) f(p).

By part (b), each formula unit has one oxygen with p = 12/7 and one with p = 16/7. Both phases therefore have

F = f(12/7) + f(16/7),

and the difference is

F(Pca2₁) − F(P2₁/c) = 0.

The function f was left free, so no choice of penalty and no fitted coefficient can change this. For example, the quadratic penalty f = K(p − 2)² gives

F = K(4/49 + 4/49) = 8K/49

in both phases. If K were adjusted to reproduce a known energy difference between them, the equation to be solved would be K × 0 = ΔE, which has no solution unless ΔE = 0.

The conclusion extends to scores that are not sums over atoms, such as the largest deviation or the product of all sums in a four-unit cell. The two cells supply the same list of eight numbers, four times 12/7 and four times 16/7. A recipe that receives nothing but this list must return the same answer for both.

One may try to rescue the rule by asking which oxygens surround each Hf. The n₃ = N three-coordinate oxygens have 3N bonds in total. All N hafnium atoms are equivalent, so they share these bonds equally, and each Hf has three of them. In the same way, the 4N bonds of the four-coordinate oxygens give four to each Hf. Every Hf in either phase thus has three neighbours with p = 12/7 and four with p = 16/7. This first shell does not separate the phases either.

The tie does not mean that the phases have equal energy. It means that the Pauling sums do not contain the information needed to compare them. A description that also used the positions of the atoms, the angles between bonds or the way in which the coordination polyhedra are joined is not covered by the argument and could tell the phases apart.

**(e) A third structure: cubic hafnia**

In the fluorite structure the bond strength is 4/8 = 1/2, and each oxygen has four bonds:

p = 4 × 1/2 = 2.

Every oxygen satisfies the rule, and δ = 0. In a cubic cell with edge 5.08 Å all bonds are 2.20 Å long and the next contact is at 4.21 Å, so the count is again clear.

The score can therefore distinguish some structures. The trouble is the order in which it puts them. If a larger deviation meant a higher energy, cubic hafnia would lie below both other phases. Yet the monoclinic phase is the stable one at room conditions.

Another penalty of the usual shape does not help. Let f be convex, meaning that its value at the midpoint of two arguments is no larger than the average of its values at those arguments. The midpoint of 12/7 and 16/7 is 2, so

f(2) ≤ [f(12/7) + f(16/7)]/2.

Multiplication by 2 gives

2f(2) ≤ f(12/7) + f(16/7).

The left side is the score of cubic hafnia per formula unit, and the right side is that of the two seven-coordinate phases. No convex penalty can place the monoclinic phase below the cubic one. A penalty that rewards deviation, such as K(p − 2)² with K < 0, could do so, but it would contradict the idea of the rule and would still leave P2₁/c and Pca2₁ tied.

The deviation is thus at most a rough check of how the atoms are connected. It does not notice bonds that are far too short or too long, as long as the neighbours stay the same, and it is not an energy.

**(f) Bond strengths that depend on length**

Pauling's strength is the same for all seven bonds of an Hf atom, although their lengths differ. A common refinement lets the strength fall exponentially with the length r:

s = A exp(−r/b), b = 0.37 Å.

The constant A is fixed here by requiring that the seven strengths at each Hf add up to 4. The mean sum at oxygen then remains 2, by the counting of part (c), but the individual sums can change. For the two cells they become:

- P2₁/c: 1.97 at three-coordinate O and 2.03 at four-coordinate O;
- Pca2₁: 1.87 at three-coordinate O and 2.13 at four-coordinate O.

The deviations fall from 0.29 to 0.03 and 0.13. The reason can be read from the sums. The average strength per bond in P2₁/c is

1.97/3 = 0.657 at three-coordinate O,

2.03/4 = 0.508 at four-coordinate O.

Since all Hf are equivalent, A is the same for all bonds of the phase. Define an effective length for each kind of bond as the length that would give its average strength. Dividing the two exponentials cancels A, and taking the logarithm gives

r₄ − r₃ = b ln(0.657/0.508) ≈ 0.37 Å × 0.257 ≈ 0.095 Å (0.094 Å from the unrounded sums).

For Pca2₁ the strengths are 1.87/3 = 0.623 and 2.13/4 = 0.533, so

r₄ − r₃ = b ln(0.623/0.533) ≈ 0.37 Å × 0.16 ≈ 0.06 Å.

On average the three-coordinate oxygens have the shorter bonds, so their bonds have the larger average strength. This makes up, in part or almost fully, for the missing fourth neighbour. Complete compensation would require strengths of 2/3 and 2/4, whose ratio is 4/3, and hence

r₄ − r₃ = b ln(4/3) ≈ 0.11 Å.

A difference of about a tenth of an ångström, 5 % of a bond length, is enough to remove the whole deviation of 2/7.

The refined sums do differ between the phases, and the monoclinic phase has the smaller deviation. It would be wrong to take this as a successful ranking. The atomic coordinates are rounded to 0.01 of a cell edge, so each may be off by 0.005. In forty random changes of the coordinates within this margin, with the symmetry kept, the largest deviation reached 0.11 in P2₁/c and 0.22 in Pca2₁. These are upper ends of the sampled ranges; at the corners of the margin they become 0.16 and 0.24. There the sum at three-coordinate O runs from 1.84 to 2.09 in P2₁/c and from 1.76 to 1.99 in Pca2₁, so in P2₁/c not even the sign of the deviation is fixed. The sums also depend on b: the monoclinic 1.97 becomes 2.02 for b = 0.30 Å and 1.92 for b = 0.45 Å. All of these deviations stay below Pauling's 2/7, though in Pca2₁ the largest come close to it. The reduction of the deviation is therefore secure for the sampled structures, but the order of the two phases is not established. Part (e) also gives a reason for caution: a smaller deviation need not mean a lower energy.

**(g) Energies that the rule leaves out**

*Coulomb energy of the whole lattice.* Pauling's sum looks at nearest neighbours. The electrostatic energy of point ions involves all pairs:

E = ½ Σ(i ≠ j) qᵢqⱼ/(4πε₀rᵢⱼ).

The sum can be evaluated by Ewald's method, which splits it into two rapidly converging parts. The macroscopic field that surface charges could produce in a polar crystal is set to zero. As a test of the method, the Madelung constant of rock salt came out as 1.747565, in agreement with an independent series. With formal charges the two hafnia cells give

E(P2₁/c) = −132.48 eV per formula unit,

E(Pca2₁) = −132.98 eV per formula unit.

Taken at face value, Pca2₁ is lower by 0.50 eV. But the cells have different volumes, 34.56 and 33.01 Å³ per formula unit, and Coulomb energy favours the smaller one. If all distances are multiplied by λ, every term of the sum is divided by λ. The volume grows as λ³, so E varies as v^(−1/3) when the shape of the cell and the fractional coordinates are held fixed. Bringing the monoclinic cell to the volume of the Pca2₁ cell gives

E = −132.48 eV × (34.56/33.01)^(1/3) ≈ −132.48 eV × 1.0154 ≈ −134.5 eV.

Now Pca2₁ is higher, by 1.53 eV. The sign thus depends on whether each phase keeps its own volume or both are brought to a common one. The choice of the common volume does not affect the sign, because both energies then scale by the same factor. Both differences hold for the rounded coordinates as given. At the corners of the rounding margin the first runs from −1.5 to +0.4 eV and the second from +0.5 to +2.5 eV.

The rounding of the coordinates matters as well. In the forty random changes described above, the energy varied over a range of 0.59 eV in P2₁/c and 0.33 eV in Pca2₁, at fixed cell. Over the corners of the margin the ranges are about twice as wide, 1.2 and 0.7 eV. The Pauling sums did not change in any of these cases. This shows directly how much the sums ignore: structures with identical sums can differ in Coulomb energy by several tenths of an electronvolt.

None of these numbers is a prediction of stability. A lattice of point charges with Coulomb forces alone would lower its energy by shrinking without limit. Short-range repulsion prevents this. In a model with only these two energies, their sum is stationary at equilibrium, so their changes cancel to first order in a small change of the structure. Covalent bonding and the polarization of the ions also contribute. A reliable ranking needs the total energy of each phase after its own cell and atomic positions have been relaxed.

*Polarity and applied field.* The P2₁/c structure has a centre of inversion, and Pca2₁ has none. The Pauling sums do not show this difference, although ferroelectric memory depends on it. In the Pca2₁ cell used here, four of the eight oxygens are displaced along the c axis by a fraction u of its length, relative to ideal fluorite positions. The other ions have no displacement along c. With a charge of size 2e on each oxygen, the polarization is the dipole moment divided by the cell volume:

P = 4 × 2e × uc/(abc) = 8eu/(ab).

Its value is 54 μC/cm². With a = 5.23 Å and b = 5.01 Å this corresponds to u = 0.11, a displacement of about 0.55 Å. The rounding of the coordinates along c leaves P uncertain between 44 and 64 μC/cm², and the field energy below between 9 and 13 meV. The polarization of a periodic crystal depends on the path by which it is reached; the path here is the direct one from the fluorite positions.

Let v be the volume per formula unit. A field of strength ℰ = 1 MV/cm = 10⁸ V/m along P lowers the energy per formula unit by

Pvℰ = 0.54 C/m² × 33.0 × 10⁻³⁰ m³ × 10⁸ V/m ≈ 1.8 × 10⁻²¹ J ≈ 11 meV.

For comparison, kT at 300 K is 26 meV. Vibrational contributions to the free energy are also absent from the rule, and their difference between the phases would have to be calculated separately.

*Comparison with real capacitors.* Density functional calculations place Pca2₁ above the monoclinic phase by an energy of the rough size of some tens of meV per formula unit. A useful ranking must resolve this scale. The Pauling sums give zero, and the rounding of the coordinates alone can shift the point-charge energies by several tenths of an electronvolt, roughly ten times as much. A field of 1 MV/cm is of the order used to switch hafnia films, so the 11 meV is a realistic size for the field term, though for a crystal whose polar axis lies along the field. Real films are usually polycrystalline. If the polar axes of the grains point in random directions and each grain chooses the sense favoured by the field, the average of cos θ over the hemisphere is ½, and 54 μC/cm² becomes 27 μC/cm². Grains of non-polar phases reduce it further. Measured remanent polarizations are often roughly 20 μC/cm². The formal charges are a further approximation, because the electrons also shift when the ions move.

The cell parameters, contact distances and computed energies are collected in the numerical output; the atomic coordinates are listed in the program.

Numbers as computed

```
P2_1/c: a, b, c = (5.12, 5.17, 5.29) angstrom, beta = 99.2 deg
  bonds 2.05 to 2.23 angstrom; next contact 3.56 angstrom
  Hf coordination [7]; O counts per cell {3: 4, 4: 4}
  Pauling sums: 12/7 = 1.7143 (4 O), 16/7 = 2.2857 (4 O)
  mean sum 2.0000, rms deviation from 2: 0.2857
  length-dependent sums: 3-coordinate O 1.97, 4-coordinate O 2.03
  largest deviation from 2 within coordinate rounding: 0.11
  Ewald energy -132.48 eV/f.u.; range under rounding 0.59 eV/f.u.
Pca2_1: a, b, c = (5.23, 5.01, 5.04) angstrom, beta = 90.0 deg
  bonds 2.05 to 2.23 angstrom; next contact 3.22 angstrom
  Hf coordination [7]; O counts per cell {3: 4, 4: 4}
  Pauling sums: 12/7 = 1.7143 (4 O), 16/7 = 2.2857 (4 O)
  mean sum 2.0000, rms deviation from 2: 0.2857
  length-dependent sums: 3-coordinate O 1.87, 4-coordinate O 2.13
  largest deviation from 2 within coordinate rounding: 0.22
  Ewald energy -132.98 eV/f.u.; range under rounding 0.33 eV/f.u.
fluorite: a, b, c = (5.08, 5.08, 5.08) angstrom, beta = 90.0 deg
  bonds 2.20 to 2.20 angstrom; next contact 4.21 angstrom
  Hf coordination [8]; O counts per cell {4: 8}
  Pauling sums: 2 = 2.0000 (8 O)
  mean sum 2.0000, rms deviation from 2: 0.0000
Difference in rms Pauling deviation, Pca2_1 - P2_1/c: 0.0000
Volumes: P2_1/c 34.56, Pca2_1 33.01 angstrom^3/f.u.
Ewald difference at Pca2_1 volume, Pca2_1 - P2_1/c: 1.53 eV/f.u.
Inversion centre: P2_1/c True, Pca2_1 False
Rock-salt Madelung constant: Ewald 1.747565, series 1.747565
Coordinate rounding: +/- 0.005 (fractional); bond cutoff 2.7 angstrom
Bond-valence decay length: 0.37 angstrom
Formal-charge polarization of Pca2_1: 54 uC/cm2
Field energy at 1 MV/cm: 11 meV/f.u.
Thermal energy kT at 300 K: 26 meV
```
